# Why Maxwell-Garnett theory has no percolation threshold for metal spheres

## Definitions and conventions

Metal spheres of conductivity $\sigma_m>0$ occupy a volume fraction $f$ of a composite. The rest is a host of conductivity $\sigma_h<\sigma_m$. The current is steady, Ohm's law $\mathbf J=\sigma\mathbf E$ holds locally, and the interfaces are sharp. The effective conductivity is the ratio of the volume averages $\langle J\rangle$ and $\langle E\rangle$ along the applied field. Maxwell-Garnett theory gives

$$
\sigma_{MG}=\sigma_h\,\frac{\sigma_m(1+2f)+2\sigma_h(1-f)}{\sigma_m(1-f)+\sigma_h(2+f)} .\tag{1}
$$

A percolation threshold is a fraction $f_c$, with $0<f_c<1$, below which the direct-current conductivity vanishes for a perfectly insulating host and above which it is positive. The claim to be examined is that (1) has such a threshold.

## Counter-example: 90 percent metal, no conduction

Take a metal core of radius $a$ inside a shell of host material with outer radius 1. The core fraction is $f=a^3=0.90$. Steady current requires $\nabla\cdot(\sigma\nabla\phi)=0$, so the potential in each region is a solution of Laplace's equation. For a field along the axis $\theta=0$,

$$
\phi_{core}=-Cr\cos\theta,\qquad
\phi_{shell}=-\left(Ar+\frac{B}{r^2}\right)\cos\theta .
$$

The core has no $1/r^2$ term because the potential is finite at the centre. At $r=a$ the potential and the normal current are continuous:

$$
C=A+\frac{B}{a^3},\qquad
\sigma_m C=\sigma_h\left(A-\frac{2B}{a^3}\right).
$$

The first condition gives $B/a^3=C-A$. Put into the second, it gives $\sigma_mC=\sigma_h(3A-2C)$, so

$$
C=\frac{3\sigma_h}{\sigma_m+2\sigma_h}A,\qquad
B=-f\beta A,\qquad
\beta=\frac{\sigma_m-\sigma_h}{\sigma_m+2\sigma_h}.\tag{2}
$$

Now embed the coated sphere in a uniform medium of conductivity $\sigma_*$ carrying a uniform field $F$. The outside field remains undisturbed if potential and normal current match at $r=1$:

$$
F=A+B,\qquad \sigma_*F=\sigma_h(A-2B).
$$

Division, with $B=-f\beta A$, gives

$$
\sigma_*=\sigma_h\frac{1+2f\beta}{1-f\beta}.\tag{3}
$$

Multiplying numerator and denominator by $\sigma_m+2\sigma_h$ turns (3) into

$$
\sigma_*=\sigma_h\frac{\sigma_m+2\sigma_h+2f(\sigma_m-\sigma_h)}
{\sigma_m+2\sigma_h-f(\sigma_m-\sigma_h)},
$$

which is (1) after collecting terms. Since the outside is undisturbed, the medium can be replaced piece by piece with coated spheres of the same core fraction. With ever smaller spheres in the remaining spaces, the leftover volume can be made as small as desired. This ideal composite therefore has the Maxwell-Garnett conductivity even at $f=0.90$, where the spheres are far from dilute.

As $\sigma_h\to0$, $\beta\to1$ and (3) becomes

$$
\sigma_*\to\sigma_h\frac{1+1.8}{1-0.9}=28\,\sigma_h\to0 .
$$

Numerical integration of the radial equation shows the approach:

- For $\sigma_h/\sigma_m=10^{-2}$, $\sigma_*/\sigma_m=0.217$.
- For $\sigma_h/\sigma_m=10^{-4}$, $\sigma_*/\sigma_m=2.79\times10^{-3}$.
- For $\sigma_h/\sigma_m=10^{-6}$, $\sigma_*/\sigma_m=2.80\times10^{-5}$.

The conductivity follows the host down to zero. Geometrically, every core is sealed inside a shell of finite thickness, and no steady current can cross a perfectly insulating shell. This one case rules out any threshold below 0.90. The general statement covers the remaining fractions.

## General statement and proof

**For fixed $\sigma_m>0$ and every $f$ with $0\le f<1$, the Maxwell-Garnett conductivity tends to zero as $\sigma_h\to0$. At $f=1$ it equals $\sigma_m$.**

Formula (1) also follows from a mean-field argument that shows the cause of the zero. Suppose that each sphere responds as though it stood alone in the mean host field $E_0$. The core result in (2), whose derivation did not use the outer surface, then gives

$$
E_{in}=\frac{3\sigma_h}{\sigma_m+2\sigma_h}E_0 .
$$

The averages over both phases are

$$
\langle E\rangle=fE_{in}+(1-f)E_0,\qquad
\langle J\rangle=f\sigma_mE_{in}+(1-f)\sigma_hE_0 .
$$

Dividing the averages, and multiplying top and bottom by $(\sigma_m+2\sigma_h)/E_0$, gives

$$
\frac{\langle J\rangle}{\langle E\rangle}
=\sigma_h\frac{3f\sigma_m+(1-f)(\sigma_m+2\sigma_h)}
{3f\sigma_h+(1-f)(\sigma_m+2\sigma_h)}.
$$

The numerator collects to $\sigma_m(1+2f)+2\sigma_h(1-f)$ and the denominator to $\sigma_m(1-f)+\sigma_h(2+f)$, as in (1).

For the limit, use $\sigma_h<\sigma_m$. The numerator of the fraction in (1) is at most $\sigma_m(1+2f)+2\sigma_m(1-f)=3\sigma_m$. Its denominator is at least $\sigma_m(1-f)$. Therefore

$$
0\le\sigma_{MG}\le\frac{3\sigma_h}{1-f}.\tag{4}
$$

For any fixed $f<1$ the right side vanishes with $\sigma_h$. At $f=1$, (1) reads $\sigma_h(3\sigma_m)/(3\sigma_h)=\sigma_m$ for every positive $\sigma_h$. This completes the proof.

The physical reason lies in the current density inside a sphere,

$$
\frac{J_{in}}{J_0}=\frac{\sigma_mE_{in}}{\sigma_hE_0}
=\frac{3\sigma_m}{\sigma_m+2\sigma_h}<3 ,
$$

where $J_0=\sigma_hE_0$. However good the metal, a sphere carries less than three times the current density of the mean host field. The host supplies that current, and when the host supplies none, the metal carries none.

## A leaky host: a crossover beside $f=1$

Let $r=\sigma_h/\sigma_m$ and $g=1-f$. The condition $\sigma_{MG}=\sigma_m/2$ is

$$
2r(3-2g+2rg)=g+r(3-g).
$$

Expanding gives $6r-4rg+4r^2g=g+3r-rg$. Collecting the terms in $g$ gives $3r=g(1+3r-4r^2)$, so

$$
g=\frac{3r}{(1-r)(1+4r)} .
$$

This lies between 0 and 1 for $0<r<1/2$. At $r=10^{-3}$ it gives $1-f=0.00299$. The steep rise moves into $f=1$ as the host becomes more insulating, so it does not mark a threshold at an intermediate fraction.

For a coated core of radius $R$ and small coating thickness $t$, $f=[R/(R+t)]^3\approx1-3t/R$. The half-value point therefore requires $t\approx gR/3\approx rR$ when $r\ll1$.

## Exchanging the roles

Now let the metal be the host and let insulating spheres fill the fraction $1-f$. In (1), replace $\sigma_h$ by $\sigma_m$, the inclusion conductivity by zero, and the inclusion fraction by $1-f$:

$$
\sigma=\sigma_m\frac{2\sigma_m f}{\sigma_m[2+(1-f)]}
=\frac{2f}{3-f}\sigma_m .
$$

This is positive for every $f>0$: it is $0.069\,\sigma_m$ at $f=0.10$ and $0.50\,\sigma_m$ at $f=0.60$. Again there is no threshold. Naming one phase the host has already decided which phase is connected.

## Where a threshold can come from

Bruggeman's theory treats the two phases alike. Each is represented by spheres in the effective medium, and their mean dipole response must vanish:

$$
f\frac{\sigma_m-\sigma}{\sigma_m+2\sigma}
+(1-f)\frac{\sigma_h-\sigma}{\sigma_h+2\sigma}=0 .
$$

For $\sigma_h=0$ and $\sigma>0$, the second fraction is $-1/2$. Hence $2f(\sigma_m-\sigma)=(1-f)(\sigma_m+2\sigma)$, and collecting terms gives

$$
\sigma=\frac{3f-1}{2}\sigma_m ,
$$

which is positive for $f>1/3$. Below $1/3$, let $\sigma_h$ be small and look for $\sigma\ll\sigma_m$. The first fraction tends to 1, so $f(\sigma_h+2\sigma)+(1-f)(\sigma_h-\sigma)=0$. This gives $\sigma=\sigma_h/(1-3f)$, which vanishes with $\sigma_h$. The threshold $1/3$ belongs to this approximation and is not a universal property of mixtures.

Calculations for definite geometries show what Maxwell-Garnett theory omits. For separate spheres on a cubic lattice with $\sigma_m/\sigma_h=1000$, the computed $\sigma/\sigma_h$ at $f=0.20$ is 1.77, against 1.75 from (1). At $f=0.45$ it is about 4.2 against 3.4, an excess of roughly 20 percent over the theory. The stepped sphere surfaces on the voxel grid cause errors of a few percent, so the small difference at $f=0.20$ is not significant, while the excess at $f=0.45$ is. Neighbouring spheres then have narrow gaps between them, and a uniform mean host field is a poorer description. With $\sigma_h=0$, separate spheres give zero, while fused spheres at $f=0.62$ give $0.34\,\sigma_m$.

Randomly placed overlapping spheres in an insulator were also examined in ten finite boxes at each fraction. Metal connected opposite faces in none of the boxes at $f=0.20$, five at 0.25, eight at 0.30 and all ten at 0.35. The coarse voxel grid joins some spheres that nearly touch, which favours connection, and the boxes are small. The counts therefore show a transition without fixing its position for an infinite sample. At $f=0.60$ the mean conductivity of three boxes was $0.26\,\sigma_m$, compared with $0.40\,\sigma_m$ from Bruggeman and zero from (1). Connected metal breaks the premise that each sphere is surrounded by host.

## A granular metal film

Consider noble-metal spheres of diameter $d=5$ nm in silica at 300 K, with $f=0.30$. Rough typical values are $\sigma_m=10^5$ S/cm and $\sigma_h=10^{-14}$ S/cm. Maxwell-Garnett theory gives

$$
\sigma_{MG}\approx10^{-14}\,\frac{1.6}{0.7}
=2.3\times10^{-14}\ \mathrm{S/cm}.
$$

The coating needed to reach half the metal conductivity would be $2.5\times10^{-19}$ nm thick, far below any atomic size. The continuum crossover has no material realization here.

Electrons can, however, tunnel between separate spheres. On a cubic lattice of period $L$, $fL^3=\pi d^3/6$, so the gap is

$$
s=L-d=d\left[\left(\frac{\pi}{6f}\right)^{1/3}-1\right]=1.02\ \mathrm{nm}.
$$

For a rectangular barrier of height $\Phi=4$ eV and tunnelling mass $m^*=0.5\,m_e$, both rough values, the wave function decays at the rate $\kappa=\sqrt{2m^*\Phi}/\hbar$, with $2\kappa=14.5\ \mathrm{nm^{-1}}$. Take the transmission as $e^{-2s\sqrt{\kappa^2+k^2}}$ with unit prefactor, where $k$ is the transverse wave number. Expanding the root for small $k$ and summing over both spins gives the conductance per area

$$
\frac{2e^2}{h}e^{-2\kappa s}\int_0^\infty\frac{k\,dk}{2\pi}e^{-sk^2/\kappa}
=\frac{e^2}{h}\frac{\kappa}{2\pi s}e^{-2\kappa s}.
$$

At distance $\rho$ from the axis the gap is wider by about $\rho^2/R$, with $R=d/2$. The effective area is therefore $\int_0^\infty2\pi\rho\,e^{-2\kappa\rho^2/R}d\rho=\pi R/(2\kappa)$, and one junction has conductance $G\approx(e^2/h)(R/4s)e^{-2\kappa s}$. One junction per cell gives $\sigma=GL/L^2=G/L$. Integration over the full spherical gap gives $1.4\times10^{-5}$ S/cm.

Charging an isolated sphere costs $e^2/(8\pi\epsilon_0\epsilon_hR)=0.074$ eV for a host permittivity $\epsilon_h=3.9$. With $k_BT=0.026$ eV, a simple activation factor $e^{-0.074/0.026}$ lowers the estimate to about $8\times10^{-7}$ S/cm. With these rough inputs, this is still more than $10^7$ times the Maxwell-Garnett leakage. The estimate holds for small bias, with a voltage per lattice period below about $k_BT/e=26$ mV, or an applied field below about 0.04 MV/cm. In this estimate the two contributions are equal near $f=0.18$, where the gap is 2.2 nm. That point is a crossover between two conduction channels and not a percolation threshold.

Real films depart from purely local conduction, and their gaps are not all equal as this estimate assumes. A change of 0.1 nm in a gap alters the tunnelling exponential by a factor of about four, so the result is only a rough guide for the stated geometry. The unit prefactor and the charging energy of an isolated sphere add to the uncertainty: a matched barrier transmits more, and neighbouring metal lowers the charging energy, so the true value could be roughly ten times higher. The field is also concentrated: if nearly all the voltage falls across the gaps, the mean field on the axis of a gap is $L/s=5.9$ times the applied field. With a rough silica breakdown field of 10 MV/cm, this mean gap field reaches breakdown at an applied field of about 1.7 MV/cm. This is only a rough guide: the field at the metal surfaces is somewhat higher than the mean, and a gap of 1 nm need not break down at the same field as a thicker layer. A measured current in such a film can therefore come from tunnelling, connected metal or breakdown, none of which is contained in (1). The numerical output lists the values used here.

## Values computed for the example and the checks

```
Coated sphere, f=0.90, radial integration (s_m=1):
 s_h/s_m=1e-02: s_eff/s_m=2.1721e-01, s_eff/s_h=21.7209, J_metal/J_host=2.94118
 s_h/s_m=1e-04: s_eff/s_m=2.7919e-03, s_eff/s_h=27.9192, J_metal/J_host=2.99940
 s_h/s_m=1e-06: s_eff/s_m=2.7999e-05, s_eff/s_h=27.9992, J_metal/J_host=2.99999
 limiting factor (1+2f)/(1-f) = 28.0000
Half-value point, s_h/s_m=1e-3: 1-f=0.002991, integrated s_eff/s_m=0.500000
Metal as host, f=0.10: s_eff/s_m=0.06897
Metal as host, f=0.30: s_eff/s_m=0.22222
Metal as host, f=0.60: s_eff/s_m=0.50000
Bruggeman, s_h/s_m=1e-9, f=0.20: s_eff/s_m=2.5000e-09
Bruggeman, s_h/s_m=1e-9, f=0.30: s_eff/s_m=1.0000e-08
Bruggeman, s_h/s_m=1e-9, f=0.45: s_eff/s_m=1.7500e-01
Bruggeman, s_h/s_m=1e-9, f=0.60: s_eff/s_m=4.0000e-01
Cubic lattice, s_m/s_h=1000, f=0.2012: s_eff/s_h=1.767, MG=1.753
Cubic lattice, s_m/s_h=1000, f=0.4497: s_eff/s_h=4.196, MG=3.439
Cubic lattice, touching fraction pi/6 = 0.5236
 s_h=0, separate, f=0.435: s_eff/s_m=0.000
 s_h=0, fused, f=0.616: s_eff/s_m=0.336
Random overlapping spheres, s_h=0, 10 boxes of 48^3 voxels, radius 3:
 target f=0.10: spanning boxes=0
 target f=0.20: spanning boxes=0
 target f=0.25: spanning boxes=5
 target f=0.30: spanning boxes=8
 target f=0.35: spanning boxes=10
 target f=0.45: spanning boxes=10
  3-box mean: f=0.447, s_eff/s_m=0.099
 target f=0.60: spanning boxes=10
  3-box mean: f=0.601, s_eff/s_m=0.263
Film inputs: s_m=1e+05 S/cm, s_h=1e-14 S/cm, d=5.0 nm, f=0.30
 host permittivity=3.9, T=300 K, barrier=4.0 eV, mass=0.5 m_e
 MG leakage=2.286e-14 S/cm; MG static permittivity=8.91
 half-value coating thickness=2.50e-19 nm
 host leakage/displacement crossover=4.61e-03 Hz
 cubic gap=1.020 nm; tunnel decay 2*kappa=14.49 1/nm
 tunnelling without charging=1.39e-05 S/cm
 charging energy=0.0738 eV; kT=0.0259 eV
 activated tunnelling=8.01e-07 S/cm; ratio to MG=3.5e+07
 activated tunnelling equals MG leakage at f=0.177, gap=2.18 nm
 applied mean field=0.010 MV/cm; voltage per period=0.0060 V
 mean gap-axis field=0.0590 MV/cm; enhancement=5.90
 host breakdown=10.0 MV/cm; film mean field then=1.69 MV/cm
```
